# Coherent Current Through Two Singly Occupied Traps at Large Bias

## Definitions and conventions

Two spinless traps lie in series between two electrodes. Electrons enter trap 1 from the left and leave trap 2 to the right. The trap levels are $e_1,e_2$, the detuning is $\varepsilon=e_1-e_2$, and $T$ is the real tunnelling amplitude between the traps. I write

$$q=T/\hbar,\qquad w=\varepsilon/\hbar .$$

In the numerical output $q$ is called t, and the rates $\Gamma_L,\Gamma_R$ defined below are called GL and GR. The Hamiltonian is

$$H=\sum_{i=1,2}e_id_i^\dagger d_i+T(d_1^\dagger d_2+d_2^\dagger d_1)+\sum_lE_la_l^\dagger a_l+\sum_rE_ra_r^\dagger a_r$$
$$\qquad+\sum_l\Omega_L(d_1^\dagger a_l+a_l^\dagger d_1)+\sum_r\Omega_R(a_r^\dagger d_2+d_2^\dagger a_r),$$

restricted to states with at most one electron on the pair.

"Large bias" has a double meaning here. The one-electron levels lie deep inside the energy window between the two Fermi levels, while adding a second electron costs an energy above the left Fermi level. In the limit treated, the left band is full and the right band empty, both flat and very wide. There are no phonons, and $T$, $\Omega_L$, $\Omega_R$ do not depend on $\varepsilon$. The current $I=eJ$ is a particle rate $J$ times the elementary charge, counted positive for electrons moving left to right.

## Simplest case: filling one trap

Set $T=0$ and start from $|F\rangle$: left band full, traps and right band empty, energy zero. The state is

$$|\psi\rangle=b_0|F\rangle+\sum_lb_{1l}\,d_1^\dagger a_l|F\rangle,$$

and the Schrödinger equation gives

$$i\hbar\dot b_0=\Omega_L\sum_lb_{1l},\qquad i\hbar\dot b_{1l}=(e_1-E_l)b_{1l}+\Omega_Lb_0 .$$

Integrate the second equation with $b_{1l}(0)=0$ and insert it in the first:

$$\dot b_0(t)=-\frac{\Omega_L^2}{\hbar^2}\int_0^t ds\sum_le^{-i(e_1-E_l)(t-s)/\hbar}\,b_0(s).$$

For density of states $\rho_L$ and half band width $D$, the sum contains

$$\rho_L\int_{-D}^{D}dE\,e^{iE\tau/\hbar}=2\hbar\rho_L\frac{\sin(D\tau/\hbar)}{\tau}\;\longrightarrow\;2\pi\hbar\rho_L\,\delta(\tau).$$

The peak is even in $\tau$ and sits at the end of the integration range, so half its weight counts:

$$\dot b_0=-\frac{\Gamma_L}{2}b_0,\qquad \Gamma_L=\frac{2\pi}{\hbar}\Omega_L^2\rho_L .$$

The trap is still empty with probability $e^{-\Gamma_Lt}$, as a constant filling rate requires. Comparing the two forms of $\dot b_0$ gives an identity used below:

$$\Omega_L\sum_lb_{1l}=-\tfrac{i\hbar}{2}\Gamma_Lb_0. \tag{1}$$

## Generalization: both traps and repeated passage

With $T\neq0$ the state also contains $b_{2l}$ (electron on trap 2, hole $l$), $c_{lr}$ (pair empty, one electron delivered to $r$), $b_{1ll'r}$ (a second electron on trap 1), and so on:

$$i\hbar\dot b_{1l}=(e_1-E_l)b_{1l}+Tb_{2l}+\Omega_Lb_0,$$
$$i\hbar\dot b_{2l}=(e_2-E_l)b_{2l}+Tb_{1l}+\Omega_R\sum_rc_{lr},$$
$$i\hbar\dot c_{lr}=(E_r-E_l)c_{lr}+\Omega_Rb_{2l}+\Omega_L\sum_{l'}b_{1ll'r},$$
$$i\hbar\dot b_{1ll'r}=(e_1+E_r-E_l-E_{l'})b_{1ll'r}+Tb_{2ll'r}+\Omega_L(c_{lr}-c_{l'r}).$$

The minus sign in the last line comes from exchanging the two removed electrons, $a_{l'}a_l=-a_la_{l'}$.

The continuum sums are treated as before.

- **Entry.** The amplitudes of traps 1 and 2 at a time $\tau$ after entry are $e^{iE_l\tau/\hbar}$ times smooth functions $u_1(\tau),u_2(\tau)$ with $u_1(0)=1$, $u_2(0)=0$. The sum over $l$ selects $\tau=0$. Equation (1) therefore survives, and in addition $\sum_lb_{2l}=0$.
- **Exit.** The same sum over $r$ gives $\Omega_R\sum_rc_{lr}=-\tfrac{i\hbar}{2}\Gamma_Rb_{2l}$, with $\Gamma_R=2\pi\Omega_R^2\rho_R/\hbar$.
- **Return terms.** In $\sum_{l'}b_{1ll'r}$ the part driven by $c_{lr}$ gives $-\tfrac{i\hbar}{2}\Gamma_Lc_{lr}$. The part driven by $c_{l'r}$ carries the phase $e^{iE_{l'}(t-s')/\hbar}$, where $s'$ is the time at which the first electron left level $l'$. The sum over $l'$ demands $s'=t$, but exit and second entry must both fit between $s'$ and $t$. The integration region shrinks to nothing and the term vanishes. An electron delivered earlier fails to return for the same reason.

Hence every amplitude with an empty pair decays at $\Gamma_L/2$ and every amplitude with trap 2 occupied decays at $\Gamma_R/2$. Each also feeds the next stage of the sequence.

Now sum over electrode states. For no delivered electron let $p_0=|b_0|^2$, $p_i=\sum_l|b_{il}|^2$ and $r_{12}=\sum_lb_{1l}b_{2l}^*$. The source in $\dot p_1$ follows from the complex conjugate of (1):

$$-\frac{i}{\hbar}b_0\,\Omega_L\sum_lb_{1l}^*+\text{c.c.}=-\frac i\hbar b_0\,\frac{i\hbar}{2}\Gamma_Lb_0^*+\text{c.c.}=\Gamma_Lp_0 .$$

The tunnelling part of $\dot p_1$ is $-iq(r_{12}^*-r_{12})=-2q\,\mathrm{Im}\,r_{12}$, and that of $\dot p_2$ is its negative. In $\dot r_{12}$ the energies $E_l$ cancel and the source vanishes because $\sum_lb_{2l}=0$.

The later stages repeat this pattern. With two holes, the factor $\tfrac12$ for double counting is compensated by the two equal terms of the antisymmetric source. If $n$ electrons have been delivered, the exit term $\Gamma_Rp_2^{(n)}$ feeds $p_0^{(n+1)}$. Summing over $n$ gives

$$\dot p_0=-\Gamma_Lp_0+\Gamma_Rp_2,$$
$$\dot p_1=\Gamma_Lp_0-2q\,\mathrm{Im}\,r_{12},$$
$$\dot p_2=2q\,\mathrm{Im}\,r_{12}-\Gamma_Rp_2, \tag{2}$$
$$\dot r_{12}=-iw\,r_{12}+iq(p_1-p_2)-\tfrac12\Gamma_Rr_{12}.$$

The current is the growth rate of the mean delivered number:

$$J=\sum_nn\,\Gamma_R\left(p_2^{(n-1)}-p_2^{(n)}\right)=\Gamma_R\sum_np_2^{(n)}=\Gamma_Rp_2 .$$

The rate $\Gamma_L$ is absent from the decay of $r_{12}$. While one electron is on the pair, nothing can enter, so the left electrode cannot disturb the superposition.

**Test at finite band width.** The amplitude equations were integrated with discrete electrode levels for $q=0.7$, $w=0.5$, $\Gamma_R=0.8$ in units of $\Gamma_L$, through two entries and one exit. The second exit was switched off here and in the rate equations. At times 1, 2 and 3 (units $1/\Gamma_L$), the largest absolute deviation of any population, or of the coherence before the first exit, was 0.0108 for $D=10\,\hbar\Gamma_L$ and 0.0066 for $D=20\,\hbar\Gamma_L$, at equal level spacing. The deviation falls as the band widens, though by less than a factor of two.

## Stationary current

Let $g$ be the decay rate of the coherence, here $g=\Gamma_R/2$. Setting $\dot r_{12}=0$ in (2),

$$r_{12}=\frac{iq(p_1-p_2)}{g+iw}=\frac{iq(p_1-p_2)(g-iw)}{g^2+w^2},\qquad \mathrm{Im}\,r_{12}=\frac{qg(p_1-p_2)}{g^2+w^2}.$$

The flow between the traps is therefore $W(p_1-p_2)$ with

$$W=\frac{2q^2g}{g^2+w^2}. \tag{3}$$

In the stationary state the same flow crosses every link:

$$J=\Gamma_Lp_0=W(p_1-p_2)=\Gamma_Rp_2 .$$

So $p_0=J/\Gamma_L$, $p_2=J/\Gamma_R$ and $p_1=J/W+J/\Gamma_R$. Normalization $p_0+p_1+p_2=1$ gives

$$\frac1J=\frac1W+\frac2{\Gamma_R}+\frac1{\Gamma_L}. \tag{4}$$

For $g=\Gamma_R/2$, $1/W=(\Gamma_R^2/4+w^2)/(q^2\Gamma_R)$. Multiplying numerator and denominator of $J$ by $q^2\Gamma_R$ yields the Stoof–Nazarov current,

$$I=e\,\frac{q^2\Gamma_R}{q^2\left(2+\Gamma_R/\Gamma_L\right)+\Gamma_R^2/4+\varepsilon^2/\hbar^2}. \tag{5}$$

The detuning enters only through $\varepsilon^2$ in the denominator, so the line is a Lorentzian. The current is halved when $\varepsilon^2/\hbar^2$ equals the rest of the denominator, and the full width at half maximum is

$$\Delta\varepsilon=2\sqrt{(\hbar\Gamma_R/2)^2+T^2(2+\Gamma_R/\Gamma_L)} . \tag{6}$$

**Weak coupling.** For $q\to0$, $J\to W$: the transfer is the bottleneck and the width is $\hbar\Gamma_R$, the lifetime width of trap 2.

**Strong coupling.** For $q\to\infty$, $1/J\to2/\Gamma_R+1/\Gamma_L$. The electron is shared equally, so it escapes at $\Gamma_R/2$. The peak no longer grows with $T$, but the width does: the transfer must be slowed considerably by detuning before it limits the current.

**Exit rate.** At fixed $q,w,\Gamma_L$,

$$\frac1J=\frac{\Gamma_R}{4q^2}+\frac{w^2/q^2+2}{\Gamma_R}+\frac1{\Gamma_L},$$

which is smallest at $\Gamma_R=2\sqrt{w^2+2q^2}$. Below this value a faster exit raises the current. Above it a faster exit lowers the current, because it destroys the coherence that carries the electron across. For $q=0.7$, $w=0.5$ the formula gives $2\sqrt{1.23}=2.218$, and a direct search over stationary states of the full density-matrix equation found 2.2181.

## Second generalization: dephasing

Suppose the level difference fluctuates fast, with a correlation time much shorter than $1/q$, $1/|w|$, $1/\Gamma_R$ and $1/\gamma_\phi$, where $\gamma_\phi$ is the pure dephasing rate that such fluctuations add to the decay of $r_{12}$. Then $g=\Gamma_R/2+\gamma_\phi$, and (3) and (4) stand unchanged. For a thermal environment, whose correlation time is at least of order $\hbar/k_BT_{\rm env}$ at temperature $T_{\rm env}$, this condition requires $k_BT_{\rm env}$ well above $T$ and $|\varepsilon|$. Otherwise uphill transfer is suppressed by detailed balance and the line is no longer symmetric. At resonance $1/W=g/(2q^2)$ grows with $g$, so the peak falls. Far from resonance $W\approx2q^2g/w^2$ also grows with $g$, so the tails rise. Doubling the resonant value of $1/J$ gives the width

$$\Delta\varepsilon=2\hbar\sqrt{g^2+2q^2g\left(2/\Gamma_R+1/\Gamma_L\right)}, \tag{7}$$

which returns to (6) for $\gamma_\phi=0$.

For 40 random parameter sets, currents with and without dephasing were compared with numerically solved stationary states. The largest relative difference was $1.8\times10^{-14}$. This tests the algebra after (2), not the wide-band limit behind it.

## Removing the occupation limit

If both traps may be filled without repulsion, the Hamiltonian is quadratic. Eliminating the bands from the equations for $d_1,d_2$ damps them at $\Gamma_L/2$ and $\Gamma_R/2$. The full left band also feeds $n_1=\langle d_1^\dagger d_1\rangle$ at rate $\Gamma_L$, as it must for $n_1=1$ to be stationary at $T=0$. The coherence now decays at $g'=(\Gamma_L+\Gamma_R)/2$, and

$$J=\Gamma_L(1-n_1)=W'(n_1-n_2)=\Gamma_Rn_2,\qquad W'=\frac{2q^2g'}{g'^2+w^2}.$$

Inserting $n_1=1-J/\Gamma_L$ and $n_2=J/\Gamma_R$ gives $1/J=1/W'+1/\Gamma_L+1/\Gamma_R$.

For $q=0.7$, $w=0.5$, $\Gamma_L=1$, $\Gamma_R=0.8$ this is $1/J=1.202+1+1.25=3.452$, so $J=0.2897$. The stationary state with double occupancy and the independent scattering integral

$$J=\int\frac{d\omega}{2\pi}\frac{\Gamma_L\Gamma_Rq^2}{\left|(\omega-\frac w2+\frac{i\Gamma_L}2)(\omega+\frac w2+\frac{i\Gamma_R}2)-q^2\right|^2}$$

both give 0.28970. Equation (5) gives 0.21998. For these parameters, lifting the limit raises the current by 32%.

## Example: two traps in a 5 nm oxide film

The film has the rough mass, trap depth and permittivity of HfO$_2$: $0.2\,m_e$, 2.0 eV and 20. The traps lie 1.5 and 3.5 nm from the left metal, so $d=2$ nm. Round values are chosen for the rest: $T=1$ meV, $\Gamma_L=0.2$ and $\Gamma_R=0.1$ ps$^{-1}$, and a temperature of 4 K.

With field strength $F$ lowering the electron energy towards the right, $\varepsilon=ed(F-F_0)$. Resonance at $F_0=1$ MV/cm means that trap 2 lies 0.2 eV above trap 1 at zero field. The bias is then 0.50 V.

The size of $T$ can be checked with two zero-range wells. Their even and odd states decay with constants $\kappa_\pm=\kappa\pm e^{-\kappa_\pm d}/d$, where $\kappa=\sqrt{2mE_t}/\hbar$ for mass $m$ and depth $E_t$. Half the splitting of $-\hbar^2\kappa_\pm^2/2m$ is $\hbar^2\kappa e^{-\kappa d}/(md)$ to leading order, here about 0.9 meV for two equal depths of 2.0 eV and no field. The 0.2 eV offset between the traps changes this by about 15%.

At resonance $q=1.519$ ps$^{-1}$, and (4) reads

$$\frac1J=\frac{0.1}{4(1.519)^2}+\frac2{0.1}+\frac1{0.2}=0.0108+25.0\ \text{ps}.$$

So $J=0.0400$ ps$^{-1}$ and $I=6.41$ nA. The transfer between the traps contributes less than a thousandth of $1/J$: this is the strong-coupling plateau. With $\hbar\Gamma_R=0.066$ meV, the width is

$$\Delta\varepsilon=2\sqrt{(0.033)^2+2.5}\ \text{meV}=3.16\ \text{meV},$$

or 0.0158 MV/cm in field. Nearly all of it comes from $T$. At detunings of 1, 2 and 4 meV the current is 4.58, 2.46 and 0.87 nA, with the filling conditions held fixed.

**The window.** The repulsion between electrons on the two traps, including image charges in both metals ($L=5$ nm, traps at $z_1,z_2$), is

$$U=\frac{e^2}{4\pi\epsilon_0\epsilon_r}\sum_{n=-\infty}^{\infty}\left[\frac1{|d-2nL|}-\frac1{|z_1+z_2-2nL|}\right]=16.8\ \text{meV}.$$

The resonant level is placed $U/2=8.4$ meV below the left Fermi level, so that one electron enters and a second does not. At 4 K the left electrode's occupation at the energy a second electron needs is $3\times10^{-11}$ if the level splitting by $\pm T$ is ignored, and up to about $5\times10^{-10}$ with it. The coupling $T$ is 12% of the 8.4 meV margin, and the lifetime-broadening estimate $\hbar\Gamma_L/(\pi\cdot8.4\ \text{meV})$ is 0.5%, twice the part of a Lorentzian level of full width $\hbar\Gamma_L$ that lies beyond the margin on one side.

At 300 K the electrode occupations for the first and second electron become 0.58 and 0.42. Single occupancy is no longer guaranteed: at resonance the pair holds two electrons about 10% of the time. Yet the peak moves only to 5.59 nA, 13% lower, with all other parameters fixed. The weaker first filling lowers the current, the second electron raises it, and the two effects partly cancel. A small change in peak height therefore does not prove that the blockade holds.

**Dephasing.** For white noise with $\hbar\gamma_\phi=1$ meV the peak drops by 1.3%, to 6.32 nA, while the width grows to 17.8 meV, again with the filling conditions held fixed. A thermal bath at 4 K cannot act this way. Its correlation time, about 1.9 ps, exceeds $1/q=0.66$ ps, and with a thermal energy of 0.34 meV it cannot lift the electron by 8.9 meV. On the side $\varepsilon<0$ the current at 8.9 meV detuning then stays near the undephased value from (5), 0.19 nA, and the line broadens on the other side only. The symmetric width applies to fast classical noise of non-thermal origin. In a field sweep trap 1 would shift by 6.7 meV against the left Fermi level at each half-maximum point, which uses up most of the 8.4 meV margin. On the plateau, such fast dephasing shows much more in the width than in the height. A wide line alone does not prove lost coherence, however, because slow drift of the levels also widens the averaged line.

## The model beside a real oxide

The field is about a quarter of a rough breakdown field of 4 MV/cm. A WKB estimate of direct tunnelling through a 100 nm square, without image lowering of the barrier, gives $5\times10^{-16}$ A with the free-electron mass for transverse motion, and about five times less if parallel momentum is conserved in the oxide. Either value is far below the resonant current. Spin changes little within single occupancy: an empty pair can then be filled in two spin states, which replaces $\Gamma_L$ by $2\Gamma_L$ and raises the peak by 11%.

An assumption that fails badly is the rigid lattice. Oxygen vacancies in HfO$_2$ relax strongly when they capture an electron. Rough values are a Huang–Rhys factor $S=15$ and a phonon energy of 70 meV, a relaxation energy of 1.05 eV per trap. The relaxed and unrelaxed vibrational ground states of one trap overlap by $e^{-S/2}$, since a displaced oscillator ground state with mean phonon number $S$ has this amplitude in the undisplaced one. A transfer changes both traps, so without phonon emission or absorption

$$T\to Te^{-S}=3\times10^{-7}\,T .$$

With $\Gamma_L$ and $\Gamma_R$ held fixed, the resonant current in this channel falls from 6.4 nA to $1.4\times10^{-18}$ A. That number does not predict the current of a real film either, because it leaves out phonon-assisted hopping and relaxation during filling and exit. The relaxation energy also far exceeds the 8.4 meV margin on which the filling condition rests.

If only $T$ is reduced, with $\Gamma_L$ and $\Gamma_R$ held fixed, the zero-phonon peak is halved at $S=3.9$, because it starts on the plateau. The 8.4 meV margin is smaller than one phonon, however, so filling is also a zero-phonon process and $\Gamma_L\to\Gamma_Le^{-S}$. Then $e^{S}/\Gamma_L+2/\Gamma_R$ doubles from 25 ps at $e^S=6$, and the peak is already halved at $S\approx1.8$. The width is nearly proportional to $T$ and is already halved at $S\approx\ln2\approx0.7$. Equation (5) with the bare $T$ therefore requires weak lattice coupling, with $S$ well below 1; for strongly relaxing oxide vacancies the transfer must be treated as inelastic. The numerical output lists the inputs and most of the results.

## Table of computed values

```
MODEL TESTS (hbar = 1, rates in units of GL)
t, w, GL, GR: 0.7, 0.5, 1.0, 0.8
Largest error, half band 10: 0.0108
Largest error, half band 20: 0.0066
Largest relative error of current formulas: 1.8e-14
Best exit rate found: 2.2181
Current, at most one electron: 0.21998
Current, two electrons allowed: 0.28970
Scattering integral: 0.28970
EXAMPLE: INPUTS
Film thickness, trap positions: 5.0, 1.5, 3.5 nm
Tunnelling amplitude T: 1.00 meV
Filling rate GL, emptying rate GR: 0.2, 0.1 1/ps
Resonant field: 1.00 MV/cm; bias 0.50 V
Rough mass, depth, permittivity: 0.2 m_e, 2.0 eV, 20.0
Temperature: 4.0 K
EXAMPLE: RESULTS
T/hbar: 1.5193 1/ps
hbar GL, hbar GR: 0.1316, 0.0658 meV
Delay 1/W at resonance: 0.01083 ps
Delay 2/GR + 1/GL: 25.000 ps
Peak current: 0.03998 electrons/ps = 6.406 nA
Full width: 3.163 meV = 0.01581 MV/cm
Detuning 1 meV, field offset 0.0050 MV/cm: 4.576 nA
Detuning 2 meV, field offset 0.0100 MV/cm: 2.464 nA
Detuning 4 meV, field offset 0.0200 MV/cm: 0.866 nA
EXAMPLE: NEGLECTED EFFECTS
T estimated from mass and depth: 0.946 meV
Repulsion U: 16.75 meV; Fermi level above trap: 8.38 meV
T/gap: 0.119; hbar GL/(pi gap): 0.0050
4 K: fillings 1.000000, 2.8e-11; peak 6.406 nA
300 K: fillings 0.580, 0.420; peak 5.589 nA
Dephasing hbar gphi = 1.0 meV: peak 6.323 nA, width 17.84 meV
Direct tunnelling, 100 nm square: 5.3e-16 A
Resonant field / rough breakdown field: 0.25
Rough Huang-Rhys factor, phonon: 15, 70 meV
Relaxation energy per trap: 1.05 eV
Zero-phonon factor exp(-S): 3.06e-07
Zero-phonon peak current: 1.4e-18 A
Huang-Rhys factor that halves the peak: 3.87
```
